# Decay of the depolarizing field beside an insulating dead layer: verification in Python

```python
"""Depolarizing-field decay in a shorted ferroelectric / dead-layer stack.

Result under test:
    E_f(t) = -(P + q0)/eps_eff * exp(-t/tau)
    eps_eff = eps_f + eps_d*d_f/d_d,   tau = eps_eff/sigma_f
E_f, E_d: fields in film and dead layer, positive from film to dead layer.
P: fixed polarization; q0: initial free sheet charge at their interface.
eps, d, sigma: permittivity, thickness, conductivity (f film, d dead layer).
Internal quantities are SI, apart from energies in eV, atomic-unit values and
scaled variables; printed quantities carry their units.
The material parameters are rough, round model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e = const.e
eps0 = const.epsilon_0
hbar = const.hbar
temperature = 300.0
V_T = const.k * temperature / e

# Rough parameters in the regime of a barium titanate film capacitor
d_f, d_d = 500e-9, 10e-9
kappa_f, kappa_d = 300.0, 100.0
eps_f, eps_d = kappa_f * eps0, kappa_d * eps0
P = 0.10
sigma_f = 1e-8
n_0 = 1e25                  # hopping electrons, resupplied by the metal contact
kappa_fast = 5.0            # electronic permittivity for image forces
barrier_eV = 1.2
breakdown_field = 3e8
activation_eV = 0.6
warm_temperature = 330.0

ratio = d_f / d_d
eps_eff = eps_f + eps_d * ratio
tau = eps_eff / sigma_f
E_f0 = -P / eps_eff
E_d0 = -E_f0 * ratio
size0 = abs(E_f0)


# Charge balance, with fields obtained from the two electrostatic conditions
def stack_fields(charge, film, dead):
    matrix = np.array([[film, dead], [-eps_f, eps_d]])
    return np.linalg.solve(matrix, np.array([0.0, P + charge]))


def evolve_charge(film, dead, q_start, sigma_d, duration):
    def rates(time, state):
        field_f, field_d = stack_fields(state[0], film, dead)
        charge_rate = sigma_f * field_f - sigma_d * field_d
        heat_rate = sigma_f * field_f**2 * film + sigma_d * field_d**2 * dead
        return [charge_rate, heat_rate]
    run = solve_ivp(rates, (0, duration), [q_start, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-14)
    assert run.success
    return run.y[:, -1]


for film, dead, q_start, sigma_d in [
        (d_f, d_d, 0.0, 0.0), (d_f, 3 * d_d, -0.03, 0.0),
        (100e-9, 80e-9, 0.02, 0.0), (d_f, d_d, 0.0, 0.02 * sigma_f)]:
    permittivity = eps_f + eps_d * film / dead
    lifetime = permittivity / (sigma_f + sigma_d * film / dead)
    duration = 1.3 * lifetime
    charge, _ = evolve_charge(film, dead, q_start, sigma_d, duration)
    numerical = stack_fields(charge, film, dead)[0]
    predicted = -(P + q_start) / permittivity * np.exp(-duration / lifetime)
    assert np.isclose(numerical, predicted, rtol=1e-7)

# Energy and wire charge over a complete decay
start_f, start_d = stack_fields(0.0, d_f, d_d)
initial_energy = 0.5 * (eps_f * start_f**2 * d_f + eps_d * start_d**2 * d_d)
final_charge, heat = evolve_charge(d_f, d_d, 0.0, 0.0, 25 * tau)
final_f = stack_fields(final_charge, d_f, d_d)[0]
wire_charge = abs(final_charge + eps_f * (final_f - start_f))
assert np.isclose(heat, initial_energy, rtol=1e-6)
assert np.isclose(heat, 0.5 * eps_eff * E_f0**2 * d_f, rtol=1e-6)
assert np.isclose(wire_charge, P * eps_d * ratio / eps_eff, rtol=1e-6)
assert np.isclose(final_charge, -P, rtol=1e-6)

# Atomic-unit form: absolute permittivity is kappa/(4*pi)
bohr = const.physical_constants["Bohr radius"][0]
time_au = const.physical_constants["atomic unit of time"][0]
sigma_au = sigma_f / (e**2 / (hbar * bohr))
tau_au = (kappa_f + kappa_d * ratio) / (4 * np.pi * sigma_au)
assert np.isclose(tau_au * time_au, tau, rtol=1e-7)


# Space-resolved transport of negative carriers with a fixed background
def bernoulli(z):
    small = np.abs(z) < 1e-6
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2, safe / np.expm1(safe))


def transport(thermal_voltage, cells, duration):
    s = np.linspace(0, 1, cells + 1)
    x = d_f * (1 - np.sinh(6 * (1 - s)) / np.sinh(6))
    h = np.diff(x)
    weight = np.zeros(cells + 1)
    weight[:-1] += h / 2
    weight[1:] += h / 2
    middle = np.argmin(np.abs(x - d_f / 2))

    def rates(time, scaled_field):
        field = scaled_field * size0
        density = 1 - eps_f * np.diff(field) / (e * n_0 * h)
        left = np.concatenate(([1.0], density[:-1]))
        drift = -field[:-1] * weight[:-1] / thermal_voltage
        current = np.zeros(cells + 1)
        current[:-1] = -sigma_f * thermal_voltage / weight[:-1] * (
            bernoulli(-drift) * left - bernoulli(drift) * density)
        total = (weight @ current / eps_f) / (d_f / eps_f + d_d / eps_d)
        return (total - current) * tau / (eps_f * size0)

    def one_over_e(time, scaled_field):
        return scaled_field[middle] + np.exp(-1)

    run = solve_ivp(rates, (0, duration), -np.ones(cells + 1), method="BDF",
                    rtol=1e-6, atol=1e-7, events=one_over_e)
    assert run.success and len(run.t_events[0]) > 0
    dead_voltage = -size0 * (weight @ run.y[:, -1])
    return run.t_events[0][0], dead_voltage, abs(run.y[middle, -1])


time_300, residual_voltage, residual_bulk = transport(V_T, 160, 12)
time_coarse, voltage_coarse, _ = transport(V_T, 80, 12)
time_quarter = transport(V_T / 4, 160, 1.5)[0]
time_sixteenth = transport(V_T / 16, 160, 1.5)[0]
deviations = np.abs(np.array([time_300, time_quarter, time_sixteenth]) - 1)
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 0.03       # finite sheet width and mesh remain
assert abs(time_coarse - time_300) < 0.02
assert residual_bulk < 1e-3


# Equilibrium accumulation layer for fixed P and linear permittivity, from the
# first integral of Poisson's equation
def layer_balance(phi):
    u = phi / V_T
    layer_charge = np.sqrt(2 * eps_f * V_T * e * n_0 * (np.expm1(u) - u))
    return layer_charge - (P - eps_d * phi / d_d)


layer_voltage = brentq(layer_balance, 1e-5, 0.5)
assert np.isclose(layer_voltage, residual_voltage, rtol=0.03)  # mesh error

# Uniform double-well polarization whose small-signal permittivity is eps_f
well_field = P / (2 * (eps_f - eps0))
fixed_part = eps_d * ratio + eps0


def well(u):
    return well_field * (u**3 - u)


u_start = brentq(lambda u: fixed_part * well(u) + P * u, 0.6, 1.0)
E_well0 = well(u_start)
u_end = brentq(lambda u: well(u) - E_well0 / np.e, u_start, 1.0)
time_well = quad(lambda u: (fixed_part * well_field * (3 * u**2 - 1) + P)
                 / (-sigma_f * well(u)), u_start, u_end)[0]
switch_field = 2 * well_field / (3 * np.sqrt(3))
assert abs(E_well0) < switch_field

# Thermionic and tunnelling current through the dead layer at time zero,
# for carriers with the free-electron mass
position = np.linspace(d_d / 2000, d_d, 2000)
profile = (barrier_eV - E_d0 * position
           - e / (16 * np.pi * eps0 * kappa_fast * position))
energies = np.linspace(-1.0, 2.0, 1501)
transmission = []
for energy in energies:
    decay = np.sqrt(2 * const.m_e * e * np.maximum(profile - energy, 0)) / hbar
    action = np.sum((decay[1:] + decay[:-1]) * np.diff(position)) / 2
    transmission.append(np.exp(-2 * action))
supply = (np.logaddexp(0, -energies / V_T)
          - np.logaddexp(0, -(energies + E_d0 * d_d) / V_T))
integrand = np.array(transmission) * supply
energy_integral = np.sum((integrand[1:] + integrand[:-1])
                         * np.diff(energies)) / 2 * e
dead_current = (const.m_e * e * const.k * temperature
                / (2 * np.pi**2 * hbar**3) * energy_integral)
film_current = sigma_f * size0
assert dead_current < 0.01 * film_current
assert E_d0 < breakdown_field

# Field and temperature dependence of film conduction
spacing = n_0 ** (-1 / 3)
hop_argument = spacing * size0 / (2 * V_T)
hop_factor = np.sinh(hop_argument) / hop_argument
saddle = np.sqrt(e / (4 * np.pi * eps0 * kappa_fast * size0))
pf_lowering = np.sqrt(e * size0 / (np.pi * eps0 * kappa_fast))
pf_factor = np.exp(pf_lowering / V_T)
tau_warm = tau * np.exp(activation_eV * e / const.k
                        * (1 / warm_temperature - 1 / temperature))


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Film thickness", d_f * 1e9, "nm")
show("Dead-layer thickness", d_d * 1e9, "nm")
show("Film relative permittivity", kappa_f, "")
show("Dead-layer relative permittivity", kappa_d, "")
show("Polarization", P * 100, "uC/cm2")
show("Film conductivity", sigma_f / 100, "S/cm")
show("Temperature", temperature, "K")
show("Effective relative permittivity", eps_eff / eps0, "")
show("Initial film field", E_f0 / 1e8, "MV/cm")
show("Initial film field, converted", E_f0 * 1e-10, "V/angstrom")
show("Initial dead-layer field", E_d0 / 1e8, "MV/cm")
show("Initial dead-layer voltage", E_d0 * d_d, "V")
show("Film-only relaxation time", eps_f / sigma_f, "s")
show("Decay time tau", tau, "s")
show("Decay time tau, converted", tau_au, "atomic units")
show("Film field at 3 tau", E_f0 * np.exp(-3) / 1e8, "MV/cm")
show("Total wire charge", wire_charge * 100, "uC/cm2")
show("Joule heat per area", heat * 100, "uJ/cm2")
show("Mobile carrier density", n_0 / 1e6, "cm^-3")
show("Transport 1/e time at 300 K / tau", time_300, "")
show("Same at V_T/4", time_quarter, "")
show("Same at V_T/16", time_sixteenth, "")
show("Mesh shift 80 to 160 cells / tau", time_300 - time_coarse, "", ".2g")
show("Final dead-layer voltage, transport", residual_voltage, "V")
show("Final dead-layer voltage, formula", layer_voltage, "V")
show("Mesh shift of final voltage", residual_voltage - voltage_coarse,
     "V", ".2g")
show("Final / initial dead-layer voltage", layer_voltage / (E_d0 * d_d), "")
show("Double-well initial film field", E_well0 / 1e8, "MV/cm")
show("Double-well switching field", switch_field / 1e8, "MV/cm")
show("Double-well 1/e time / tau", time_well / tau, "")
show("Assumed dead-layer barrier", barrier_eV, "eV")
show("Assumed electronic permittivity", kappa_fast, "")
show("Initial film current", film_current / 1e4, "A/cm2")
show("Initial dead-layer leakage", dead_current / 1e4, "A/cm2", ".2g")
show("Leakage / film current", dead_current / film_current, "", ".2g")
show("Assumed breakdown field", breakdown_field / 1e8, "MV/cm")
show("Dead-layer field / breakdown field", E_d0 / breakdown_field, "")
show("Mean carrier spacing", spacing * 1e9, "nm")
show("Hopping conductivity factor, upper estimate", hop_factor, "")
show("Coulomb-trap saddle distance", saddle * 1e9, "nm")
show("Sparse-trap Poole-Frenkel factor, escape along field", pf_factor, "")
show("Assumed activation energy", activation_eV, "eV")
show("Higher temperature of use", warm_temperature, "K")
show("Decay time at higher temperature", tau_warm, "s")
print("checks complete")
```

Output:

```
Film thickness: 500 nm
Dead-layer thickness: 10 nm
Film relative permittivity: 300
Dead-layer relative permittivity: 100
Polarization: 10 uC/cm2
Film conductivity: 1e-10 S/cm
Temperature: 300 K
Effective relative permittivity: 5300
Initial film field: -0.02131 MV/cm
Initial film field, converted: -0.0002131 V/angstrom
Initial dead-layer field: 1.065 MV/cm
Initial dead-layer voltage: 1.065 V
Film-only relaxation time: 0.2656 s
Decay time tau: 4.693 s
Decay time tau, converted: 1.94e+17 atomic units
Film field at 3 tau: -0.001061 MV/cm
Total wire charge: 9.434 uC/cm2
Joule heat per area: 5.327 uJ/cm2
Mobile carrier density: 1e+19 cm^-3
Transport 1/e time at 300 K / tau: 0.9064
Same at V_T/4: 0.9679
Same at V_T/16: 0.9899
Mesh shift 80 to 160 cells / tau: 7.3e-05
Final dead-layer voltage, transport: 0.09711 V
Final dead-layer voltage, formula: 0.09707 V
Mesh shift of final voltage: -0.00011 V
Final / initial dead-layer voltage: 0.0911
Double-well initial film field: -0.02119 MV/cm
Double-well switching field: 0.07269 MV/cm
Double-well 1/e time / tau: 1.007
Assumed dead-layer barrier: 1.2 eV
Assumed electronic permittivity: 5
Initial film current: 2.131e-06 A/cm2
Initial dead-layer leakage: 2.8e-10 A/cm2
Leakage / film current: 0.00013
Assumed breakdown field: 3 MV/cm
Dead-layer field / breakdown field: 0.3552
Mean carrier spacing: 4.642 nm
Hopping conductivity factor, upper estimate: 1.006
Coulomb-trap saddle distance: 11.63 nm
Sparse-trap Poole-Frenkel factor, escape along field: 6.797
Assumed activation energy: 0.6 eV
Higher temperature of use: 330 K
Decay time at higher temperature: 0.569 s
checks complete
```
